**Opposite-spin MP2 as a trace in the auxiliary space**

The program examines E_OS ≈ −Σ_q w_q Tr[X(t_q)²] for closed-shell water in cc-pVDZ, where X_PQ(t) = Σ_ia B^P_ia B^Q_ia exp(−(ε_a − ε_i)t). Here B holds the density-fitted three-index integrals, i and a label occupied and virtual orbitals, P and Q label auxiliary functions, and t_q and w_q are Laplace points and weights. It asserts that the trace formula agrees with the explicit denominator sum within the quadrature error bound, and that the spin separation agrees with a full spin-orbital sum. It also asserts that the total MP2 energy from unfitted integrals matches PySCF's own, and that fitting does not lower E_OS. An exhaustive search over pairwise multiplication orders gives cost exponent 4 for the opposite-spin term and 5 for exchange built from the same factors; a hypercontracted form brings exchange back to 4. With eight points the quadrature error is about 9 × 10⁻⁹ hartree, against a fitting error of 6.9 × 10⁻⁵ hartree. The multiplication counts favour explicit integrals for one molecule. With eight points kept for every system size they put the crossover at about seven molecules, and this number is proportional to the number of points.

## Numerical verification

```python
"""
Result under test (closed shell, real canonical orbitals, Hartree atomic units):
  E_OS = - sum_{iajb} (ia|jb)^2 / (D_ia + D_jb)
       ~ - sum_q w_q Tr[ X(t_q) X(t_q) ],
  X_PQ(t) = sum_ia B^P_ia B^Q_ia exp(-D_ia t),   D_ia = e_a - e_i,
with density-fitted integrals (ia|jb) ~ sum_P B^P_ia B^P_jb and a Laplace rule
(t_q, w_q) for 1/x. Forming X runs over four indices (quartic cost).
The exchange energy E_X = sum (ia|jb)(ib|ja)/(D_ia + D_jb), built from the same
factors, needs five indices in every order of pairwise multiplication.
i, j: occupied; a, b: virtual; P, Q: auxiliary functions.
"""
from itertools import combinations
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_triangular
from scipy.optimize import least_squares
from pyscf import gto, scf, mp, df


def laplace_rule(x_min, x_max, n_points):
    """Least-squares fit of sum_q w_q exp(-x t_q) to 1/x in relative error."""
    ratio = x_max / x_min
    x = np.geomspace(1.0, ratio, 300)

    def weights_and_residual(log_t):
        basis = x[:, None] * np.exp(-np.outer(x, np.exp(log_t)))
        w = np.linalg.lstsq(basis, np.ones(len(x)), rcond=None)[0]
        return w, basis @ w - 1.0

    start = np.log(np.geomspace(0.3 / ratio, 2.0, n_points))
    fit = least_squares(lambda p: weights_and_residual(p)[1], start,
                        xtol=1e-12, ftol=1e-12, gtol=None, max_nfev=200)
    w = weights_and_residual(fit.x)[0]
    order = np.argsort(fit.x)
    return np.exp(fit.x[order]) / x_min, w[order] / x_min


def best_exponent(tensors):
    """Smallest possible 'largest number of loop indices in one step' over all
    orders of pairwise multiplication of the given index sets to a scalar."""
    if len(tensors) == 1:
        return 0
    best = 99
    for p, q in combinations(range(len(tensors)), 2):
        loop = set(tensors[p]) | set(tensors[q])
        rest = [t for k, t in enumerate(tensors) if k not in (p, q)]
        kept = loop & set().union(*[set(t) for t in rest])
        best = min(best, max(len(loop), best_exponent(rest + [kept])))
    return best


# ---------- molecule, orbitals, exact and fitted integrals ----------
bond, angle = 0.96, 104.5
half = np.radians(angle / 2)
y, z = bond * np.sin(half), bond * np.cos(half)
mol = gto.M(atom=[["O", (0, 0, 0)], ["H", (0, y, z)], ["H", (0, -y, z)]],
            basis="cc-pvdz", unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged
n_occ = mol.nelectron // 2
c_occ, c_vir = mf.mo_coeff[:, :n_occ], mf.mo_coeff[:, n_occ:]
e_occ, e_vir = mf.mo_energy[:n_occ], mf.mo_energy[n_occ:]
n_vir = len(e_vir)
n_pair = n_occ * n_vir
gap = e_vir[None, :] - e_occ[:, None]
denom = gap[:, :, None, None] + gap[None, None, :, :]
x_min, x_max = denom.min(), denom.max()
assert x_min > 0

v_exact = np.einsum("mnrs,mi,na,rj,sb->iajb", mol.intor("int2e"),
                    c_occ, c_vir, c_occ, c_vir, optimize=True)
aux = df.addons.make_auxmol(mol, "cc-pvdz-ri")
three = df.incore.aux_e2(mol, aux, "int3c2e", aosym="s1")
three = np.einsum("mnP,mi,na->Pia", three, c_occ, c_vir, optimize=True)
n_aux = three.shape[0]
chol = np.linalg.cholesky(aux.intor("int2c2e"))
B = solve_triangular(chol, three.reshape(n_aux, n_pair), lower=True)
B = B.reshape(n_aux, n_occ, n_vir)
v_fit = np.einsum("Pia,Pjb->iajb", B, B, optimize=True)


def explicit_energies(v):
    """Opposite-spin and exchange energies from the explicit denominators."""
    return -np.sum(v * v / denom), np.sum(v * v.transpose(0, 3, 2, 1) / denom)


os_exact, ex_exact = explicit_energies(v_exact)
os_fit, ex_fit = explicit_energies(v_fit)

# total MP2 energy against the library's own implementation
mp2_total = mp.MP2(mf).kernel()[0]
assert abs(2 * os_exact + ex_exact - mp2_total) < 1e-8

# spin-orbital sum with antisymmetrized integrals, split by spin
one = np.eye(2)
v_so = np.einsum("iajb,st,uv->isatjubv", v_fit, one, one)
v_so = v_so.reshape(2 * n_occ, 2 * n_vir, 2 * n_occ, 2 * n_vir)
anti = v_so - v_so.transpose(0, 3, 2, 1)
gap_so = np.repeat(e_vir, 2)[None, :] - np.repeat(e_occ, 2)[:, None]
terms = -0.25 * anti**2 / (gap_so[:, :, None, None] + gap_so[None, None])
pair_energy = terms.sum(axis=(1, 3))
spin = np.arange(2 * n_occ) % 2
opposite = spin[:, None] != spin[None, :]
assert abs(pair_energy[opposite].sum() - os_fit) < 1e-10
assert abs(pair_energy[~opposite].sum() - (os_fit + ex_fit)) < 1e-10

# fitting is a projection: the removed part of (ia|jb) is positive semidefinite
lost = np.linalg.eigvalsh((v_exact - v_fit).reshape(n_pair, n_pair))
assert lost.min() > -1e-9
assert os_fit >= os_exact


# ---------- Laplace transform and trace formula ----------
def damped(t):
    return B * np.exp(-0.5 * gap * t)


def trace_x2(t):
    b = damped(t).reshape(n_aux, n_pair)
    X = b @ b.T
    return np.sum(X * X)


def exchange_ring(t):
    b = damped(t)
    M = np.einsum("Pia,Qja->PQij", b, b, optimize=True)
    return np.sum(M * M.transpose(0, 1, 3, 2))


integral = quad(trace_x2, 0, np.inf, epsabs=1e-10, epsrel=1e-9, limit=200)[0]
assert abs(-integral - os_fit) < 1e-7

abs_exchange = np.sum(np.abs(v_fit * v_fit.transpose(0, 3, 2, 1)) / denom)
x_test = np.geomspace(x_min, x_max, 5000)
table = []
for n_points in (2, 4, 6, 8):
    t_q, w_q = laplace_rule(x_min, x_max, n_points)
    rel = x_test * (np.exp(-np.outer(x_test, t_q)) @ w_q) - 1.0
    delta = np.abs(rel).max()
    traces = np.array([trace_x2(t) for t in t_q])
    os_trace = -np.sum(w_q * traces)
    ex_ring = np.sum(w_q * np.array([exchange_ring(t) for t in t_q]))
    # rigorous bounds; 1e-11 allows for rounding
    assert abs(os_trace - os_fit) <= 1.001 * delta * abs(os_fit) + 1e-11
    assert abs(ex_ring - ex_fit) <= 1.001 * delta * abs_exchange + 1e-11
    table.append((n_points, delta, os_trace, os_trace - os_fit))
deltas = [row[1] for row in table]
assert all(later < earlier for earlier, later in zip(deltas, deltas[1:]))
assert deltas[-1] < 1e-5

# ---------- cost exponents by exhaustive search over orders ----------
direct = ["iaP", "jbP", "iaQ", "jbQ"]
exchange = ["iaP", "jbP", "ibQ", "jaQ"]
exp_no_laplace = best_exponent(direct + ["iajb"])
exp_direct = best_exponent(direct)
exp_exchange = best_exponent(exchange)
exp_thc = best_exponent(["KL", "MN", "KM", "KN", "LN", "LM"])
assert (exp_no_laplace, exp_direct, exp_exchange, exp_thc) == (5, 4, 5, 4)

# hypercontracted exchange: four grid indices reproduce the orbital sum
rng = np.random.default_rng(1)
xo, yv = rng.normal(size=(3, 5)), rng.normal(size=(4, 5))
Z = rng.normal(size=(5, 5))
Z = Z + Z.T
v_thc = np.einsum("iK,aK,KL,jL,bL->iajb", xo, yv, Z, xo, yv, optimize=True)
orbital_sum = np.sum(v_thc * v_thc.transpose(0, 3, 2, 1))
O, W = xo.T @ xo, yv.T @ yv
grid_sum = np.einsum("KL,MN,KM,KN,LN,LM->", Z, Z, O, W, O, W, optimize=True)
assert abs(orbital_sum - grid_sum) < 1e-9 * np.sum(v_thc**2)

# ---------- rank of one auxiliary function's contribution ----------
b1 = B[np.argmax(np.sum(B**2, axis=(1, 2)))]
plain = np.einsum("ia,jb->iajb", b1, b1).reshape(n_pair, n_pair)
swapped = np.einsum("ib,ja->iajb", b1, b1).reshape(n_pair, n_pair)
s_plain = np.linalg.svd(plain, compute_uv=False)
s_swap = np.linalg.svd(swapped, compute_uv=False)
s_b = np.linalg.svd(b1, compute_uv=False)
products = np.zeros(n_pair)
products[:n_occ**2] = np.sort(np.outer(s_b, s_b).ravel())[::-1]
assert np.allclose(s_swap, products, atol=1e-12 + 1e-10 * s_swap[0])
rank_plain = int(np.sum(s_plain > 1e-8 * s_plain[0]))
rank_swap = int(np.sum(s_swap > 1e-8 * s_swap[0]))
assert rank_plain == 1 and rank_swap > 1

# ---------- leading multiplication counts (no symmetry used) ----------
K = len(t_q)
count_trace = K * n_aux**2 * n_pair
count_explicit = n_aux * n_pair**2
count_ring = K * n_aux**2 * n_occ**2 * n_vir
crossover = count_trace / count_explicit

to_kj = constants.value("Hartree energy") * constants.N_A / 1000
scale_os = 1.3
print(f"O-H distance: {bond:.2f} angstrom; H-O-H angle: {angle:.1f} degree")
print(f"occupied, virtual, auxiliary: {n_occ}, {n_vir}, {n_aux}")
print(f"occupied-virtual pairs: {n_pair}")
print(f"Hartree-Fock energy: {mf.e_tot:.6f} hartree")
print(f"smallest denominator: {x_min:.4f} hartree")
print(f"largest denominator: {x_max:.4f} hartree")
print(f"denominator ratio: {x_max / x_min:.2f}")
print(f"E_OS, exact integrals: {os_exact:.8f} hartree")
print(f"E_OS, fitted, explicit sum: {os_fit:.8f} hartree")
print(f"fitting error of E_OS: {os_fit - os_exact:.3e} hartree")
print(f"E_OS, adaptive t integral: {-integral:.8f} hartree")
print(f"E_X, exact integrals: {ex_exact:.8f} hartree")
print(f"E_X, fitted, explicit sum: {ex_fit:.8f} hartree")
print(f"E_X, fitted, {K}-point ring formula: {ex_ring:.8f} hartree")
print(f"same-spin energy, fitted: {os_fit + ex_fit:.8f} hartree")
print(f"full MP2 energy, exact integrals: {mp2_total:.8f} hartree")
print("K | max relative error of 1/x | E_OS (hartree) | error (hartree)")
for n_points, delta, energy, error in table:
    print(f"{n_points} | {delta:.2e} | {energy:.8f} | {error:.2e}")
print("t (1/hartree) | w (1/hartree) | Tr X^2 (hartree^2) | -w Tr X^2 (hartree)")
for t, w, tr in zip(t_q, w_q, traces):
    print(f"{t:.6f} | {w:.6f} | {tr:.6f} | {-w * tr:.8f}")
print(f"SOS factor: {scale_os}")
print(f"SOS-MP2 energy, {K} points: {scale_os * os_trace:.6f} hartree"
      f" = {scale_os * os_trace * to_kj:.2f} kJ/mol")
print(f"cost exponent, fitting without Laplace: {exp_no_laplace}")
print(f"cost exponent, fitting with Laplace: {exp_direct}")
print(f"cost exponent, exchange, same factors: {exp_exchange}")
print(f"cost exponent, exchange, hypercontracted: {exp_thc}")
print(f"rank from one auxiliary function, direct order: {rank_plain}")
print(f"rank from one auxiliary function, a and b swapped: {rank_swap}")
print(f"multiplications, trace route: {count_trace:.3e}")
print(f"multiplications, explicit (ia|jb): {count_explicit:.3e}")
print(f"multiplications, exchange ring: {count_ring:.3e}")
print(f"crossover, number of molecules: {crossover:.2f}")
print("verified")
```

Printed output:

```
O-H distance: 0.96 angstrom; H-O-H angle: 104.5 degree
occupied, virtual, auxiliary: 5, 19, 84
occupied-virtual pairs: 95
Hartree-Fock energy: -76.026654 hartree
smallest denominator: 1.3561 hartree
largest denominator: 49.3907 hartree
denominator ratio: 36.42
E_OS, exact integrals: -0.15260387 hartree
E_OS, fitted, explicit sum: -0.15253492 hartree
fitting error of E_OS: 6.895e-05 hartree
E_OS, adaptive t integral: -0.15253492 hartree
E_X, exact integrals: 0.10105294 hartree
E_X, fitted, explicit sum: 0.10093031 hartree
E_X, fitted, 8-point ring formula: 0.10093032 hartree
same-spin energy, fitted: -0.05160461 hartree
full MP2 energy, exact integrals: -0.20415480 hartree
K | max relative error of 1/x | E_OS (hartree) | error (hartree)
2 | 1.70e-01 | -0.15707415 | -4.54e-03
4 | 5.91e-03 | -0.15249389 | 4.10e-05
6 | 1.52e-04 | -0.15253513 | -2.09e-07
8 | 3.38e-06 | -0.15253493 | -9.17e-09
t (1/hartree) | w (1/hartree) | Tr X^2 (hartree^2) | -w Tr X^2 (hartree)
0.010768 | 0.027885 | 0.692381 | -0.01930707
0.059057 | 0.070379 | 0.520838 | -0.03665613
0.156979 | 0.129571 | 0.317156 | -0.04109434
0.330567 | 0.226465 | 0.144599 | -0.03274659
0.635301 | 0.400548 | 0.043157 | -0.01728661
1.180888 | 0.724593 | 0.006769 | -0.00490463
2.183565 | 1.353836 | 0.000388 | -0.00052534
4.145577 | 2.815785 | 0.000005 | -0.00001421
SOS factor: 1.3
SOS-MP2 energy, 8 points: -0.198295 hartree = -520.62 kJ/mol
cost exponent, fitting without Laplace: 5
cost exponent, fitting with Laplace: 4
cost exponent, exchange, same factors: 5
cost exponent, exchange, hypercontracted: 4
rank from one auxiliary function, direct order: 1
rank from one auxiliary function, a and b swapped: 25
multiplications, trace route: 5.363e+06
multiplications, explicit (ia|jb): 7.581e+05
multiplications, exchange ring: 2.681e+07
crossover, number of molecules: 7.07
verified
```
